# Setting the active-donor ceiling of an implanted layer from sheet resistance: a program that tests the result

```python
# Result under test: if S(N) = N*mu(N) increases with N, a sheet resistance R
# above that of full activation fixes one ceiling A of the active density
# a(x) = min(C(x), A), and bisection
# on G(A) = q * integral of S(a(x)) dx = 1/R finds it.
# C: chemical donor density (cm^-3), x: depth (nm), mu: mobility (cm^2/Vs),
# G: sheet conductance (S), W(N): total thickness where C > N (nm).
# The parameters are rough values for a silicon implant in Ga2O3 at 300 K.
import numpy as np
from scipy import constants as const
from scipy.integrate import trapezoid, cumulative_trapezoid, quad
from scipy.optimize import brentq, minimize_scalar

q = const.e
NM = 1e-7  # cm per nm
dose, depth, straggle = 1e15, 60.0, 25.0
R_given = 160.0
peak = dose / (np.sqrt(2 * np.pi) * straggle * NM)
good = dict(low=60.0, delta=90.0, Nr=1e18, alpha=0.7, drop=20.0, Ns=3e20, beta=2.0)
bad = dict(good, drop=60.0, Ns=6e19, beta=3.0)


def profile(x):
    return peak * np.exp(-0.5 * ((x - depth) / straggle) ** 2)


x_fine = np.linspace(0.0, 260.0, 13001)
C_fine = profile(x_fine)


def mobility(N, p):
    r = (N / p["Nr"]) ** p["alpha"]
    s = (N / p["Ns"]) ** p["beta"]
    return p["low"] + p["delta"] / (1 + r) - p["drop"] * s / (1 + s)


def g_factor(s, beta):
    return s / (1 + s) + beta * s / (1 + s) ** 2


def slope(N, p):
    """Derived closed form of d(N*mu)/dN."""
    r = (N / p["Nr"]) ** p["alpha"]
    s = (N / p["Ns"]) ** p["beta"]
    return (p["low"] + p["delta"] * (1 + (1 - p["alpha"]) * r) / (1 + r) ** 2
            - p["drop"] * g_factor(s, p["beta"]))


def certificate(p):
    b = p["beta"]
    return (p["alpha"] <= 1 and b > 1 and p["delta"] > 0
            and p["low"] >= p["drop"] * (b + 1) ** 2 / (4 * b))


def sampled_monotone(p, top):
    N = np.geomspace(top * 1e-8, top, 4000)
    return bool(np.all(np.diff(N * mobility(N, p)) > 0))


def conductance(A, x=x_fine, C=C_fine, p=good, scale=1.0, inactive=0.0,
                compensation=0.0, keep=1.0):
    active = np.minimum(C, A)
    electrons = (1 - compensation) * active
    scatterers = (1 + compensation) * active + inactive * (C - active)
    sigma = q * electrons * scale * mobility(scatterers, p) * keep
    return trapezoid(sigma, x) * NM


def recover(R, C=C_fine, tol=1e-10, history=None, **options):
    """Bisection for the ceiling, after the monotonicity and range checks."""
    top = float(np.max(C))
    p = options.get("p", good)
    if not (certificate(p) or sampled_monotone(p, top)):
        raise ValueError("conductivity is not monotone: a single ceiling is not guaranteed")
    if 1 / R > conductance(top, C=C, **options):
        raise ValueError("sheet resistance below that of full activation")
    lo, hi = 0.0, top
    while hi - lo > tol * top:
        mid = 0.5 * (lo + hi)
        G = conductance(mid, C=C, **options)
        if history is not None:
            history.append((mid, 1 / G))
        if G < 1 / R:
            lo = mid
        else:
            hi = mid
    return 0.5 * (lo + hi)


def width(N):
    """Thickness where the Gaussian exceeds N, cut at the surface."""
    half = straggle * np.sqrt(2 * np.log(max(peak / N, 1.0)))
    return depth + half - max(0.0, depth - half)


def layer_conductance(A, p=good):
    """Integral over density instead of depth, in the variable ln N."""
    def f(u):
        N = np.exp(u)
        return slope(N, p) * width(N) * N
    end = np.log(A)
    kink = np.log(profile(0.0))
    edges = [end - 35, end] if kink >= end else [end - 35, kink, end]
    total = sum(quad(f, a, b, epsabs=0, epsrel=1e-9, limit=200)[0]
                for a, b in zip(edges[:-1], edges[1:]))
    return q * total * NM


def refuses(call):
    try:
        call()
    except ValueError:
        return True
    return False


# Slope formula against finite differences; maximum of g by numerical search.
for p in (good, bad):
    for N in np.geomspace(1e15, 1e21, 25):
        h = 1e-4 * N
        fd = ((N + h) * mobility(N + h, p) - (N - h) * mobility(N - h, p)) / (2 * h)
        assert abs(fd - slope(N, p)) < 1e-5 * p["low"]
for b in (1.5, 2.0, 3.0):
    best = minimize_scalar(lambda u: -g_factor(np.exp(u), b), bounds=(-5, 8),
                           method="bounded", options=dict(xatol=1e-9))
    assert abs(-best.fun - (b + 1) ** 2 / (4 * b)) < 1e-9
    assert abs(np.exp(best.x) - (b + 1) / (b - 1)) < 1e-4
assert certificate(good) and sampled_monotone(good, 1e23)
assert not certificate(bad) and not sampled_monotone(bad, peak)

# The conductivity stays monotone when inactive donors are counted in the density
# at which the mobility curve is read.
for total in (1e18, 1e20, 1e21):
    a = np.linspace(total * 1e-4, total, 2000)
    for gamma in (0.0, 0.3, 0.7, 1.0):
        assert np.all(np.diff(a * mobility(a + gamma * (total - a), good)) > 0)

# Depth integral against density integral, and recovery of known ceilings.
for A in (3e18, 3e19, 1e20, 1.5e20):
    G_layer = layer_conductance(A)
    assert abs(conductance(A) / G_layer - 1) < 1e-5
    assert abs(recover(1 / G_layer) / A - 1) < 1e-4

# The worked inversion.
steps = []
ceiling = recover(R_given, tol=1e-6, history=steps)
reference = brentq(lambda A: layer_conductance(A) - 1 / R_given, 1e18, 0.999 * peak,
                   xtol=1e10, rtol=1e-10)
assert abs(ceiling / reference - 1) < 1e-5
R_min = 1 / conductance(float(C_fine.max()))
assert refuses(lambda: recover(0.99 * R_min))
assert refuses(lambda: recover(R_given, p=bad))
active = np.minimum(C_fine, ceiling)
active_dose = trapezoid(active, x_fine) * NM
chemical_dose = trapezoid(C_fine, x_fine) * NM


# Error amplification: formula against repeated inversion.
def amplification(A):
    return conductance(A) / (q * A * slope(A, good) * width(A) * NM)


amp_rows = []
for A in (0.1 * peak, ceiling, 0.9 * peak, 0.99 * peak):
    R, d = 1 / conductance(A), 1e-4
    measured = -np.log(recover(R * (1 + d)) / recover(R * (1 - d))) / np.log((1 + d) / (1 - d))
    assert abs(measured / amplification(A) - 1) < 0.015  # W is resolved to one grid step
    assert measured >= 1
    amp_rows.append((A / peak, amplification(A)))
assert amp_rows[-1][1] > amp_rows[-2][1] > amp_rows[1][1]

# A falling conductivity gives two ceilings for one sheet resistance.
turn = brentq(lambda N: slope(N, bad), 1e19, peak)
search = minimize_scalar(lambda f: -conductance(f * peak, p=bad), bounds=(0.05, 1),
                         method="bounded", options=dict(xatol=1e-8))
assert abs(search.x * peak / turn - 1) < 1e-3
G_two = 0.5 * (conductance(turn, p=bad) + conductance(peak, p=bad))
low_root = brentq(lambda A: conductance(A, p=bad) - G_two, 1e18, turn)
high_root = brentq(lambda A: conductance(A, p=bad) - G_two, turn, peak)
assert high_root > 1.1 * low_root
assert abs(layer_conductance(low_root, bad) / layer_conductance(high_root, bad) - 1) < 1e-5

# Another activation law fits the same datum: a = f*C.
fraction = brentq(lambda f: conductance(1e30, C=f * C_fine) - 1 / R_given, 0.01, 1)
assert 0 < fraction < 1 and fraction * peak > ceiling

# Neglected effects, with rough material values.
# Compensation lowers the electron density. The extra scattering by compensating
# and inactive centres enters only through mu(N) read at the scatterer
# density. Electrons and ions rise together along that curve, so it is nearly flat
# here. Scatterers that add no electrons lower the mobility much more, and the
# first two shifts below are therefore underestimates.
eps_r, mass, bending, T = 10.0, 0.28, 1.0, 300.0
eps_cm = eps_r * const.epsilon_0 / 100


def depletion_depth(density):
    drop = q / eps_cm * cumulative_trapezoid(x_fine * density, x_fine, initial=0) * NM ** 2
    return float(np.interp(bending, drop, x_fine))


uniform = np.full_like(x_fine, 1e19)
assert abs(depletion_depth(uniform) * NM
           / np.sqrt(2 * eps_cm * bending / (q * 1e19)) - 1) < 1e-3
dead = depletion_depth(active)
bohr_cm = const.physical_constants["Bohr radius"][0] * 100 * eps_r / mass
mott = (0.26 / bohr_cm) ** 3


def fermi_eV(n_cm3):
    k = (3 * np.pi ** 2 * n_cm3 * 1e6) ** (1 / 3)
    return const.hbar ** 2 * k ** 2 / (2 * mass * const.m_e) / q


def screening_nm(n_cm3):
    return 1e9 * np.sqrt(2 * eps_r * const.epsilon_0 * fermi_eV(n_cm3)
                         / (3 * q * n_cm3 * 1e6))


x_coarse = np.arange(0.0, 260.1, 5.0)
variants = {
    "inactive donors counted in mu(N), shift underestimated": recover(R_given, inactive=1.0),
    "10% compensation counted in mu(N), shift underestimated": recover(R_given, compensation=0.1),
    "surface layer depleted": recover(R_given, keep=(x_fine >= dead)),
    "no conduction where C < Mott density": recover(R_given, keep=(C_fine >= mott)),
    "mobility 20% lower": recover(R_given, scale=0.8),
    "mobility 20% higher": recover(R_given, scale=1.2),
    "chemical density 10% lower": recover(R_given, C=0.9 * C_fine),
    "chemical density 10% higher": recover(R_given, C=1.1 * C_fine),
    "profile sampled every 5 nm": recover(R_given, C=profile(x_coarse), x=x_coarse),
}
for name in list(variants)[:5]:
    assert variants[name] > ceiling
assert variants["mobility 20% higher"] < ceiling

print(f"nominal dose {dose:.3e} cm^-2; depth {depth:.0f} nm; straggle {straggle:.0f} nm")
print(f"chemical dose inside the solid {chemical_dose:.4e} cm^-2")
print(f"chemical peak {peak:.4e} cm^-3; at surface {profile(0.0):.3e} cm^-3")
print(f"mobility: low {good['low']:.0f}, delta {good['delta']:.0f}, "
      f"drop {good['drop']:.0f} cm^2/Vs")
print(f"mobility: Nr {good['Nr']:.1e}, Ns {good['Ns']:.1e} cm^-3; "
      f"alpha {good['alpha']}, beta {good['beta']}")
bound = good["drop"] * (good["beta"] + 1) ** 2 / (4 * good["beta"])
print(f"certificate: low {good['low']:.1f} >= bound {bound:.1f} cm^2/Vs")
print(f"given R {R_given:.1f} ohm/sq; G {1 / R_given:.4e} S")
print(f"R at full activation {R_min:.2f} ohm/sq")
for i, (A, R) in enumerate(steps[:6], 1):
    print(f"bisection step {i}: A {A:.4e} cm^-3, R {R:.2f} ohm/sq")
print(f"number of halvings {len(steps)}; final width {peak / 2 ** len(steps):.2e} cm^-3")
print(f"recovered ceiling {ceiling:.4e} cm^-3 = {ceiling * 1e6:.4e} m^-3")
print(f"ceiling from density integral {reference:.4e} cm^-3")
print(f"active dose {active_dose:.4e} cm^-2; "
      f"active share {100 * active_dose / chemical_dose:.1f} %")
print(f"mean mobility {1 / (R_given * q * active_dose):.2f} cm^2/Vs")
print(f"at ceiling: mobility {mobility(ceiling, good):.2f}, "
      f"slope of N*mu {slope(ceiling, good):.2f} cm^2/Vs")
print(f"at ceiling: conductivity {q * ceiling * mobility(ceiling, good):.1f} S/cm; "
      f"plateau width {width(ceiling):.2f} nm")
for ratio, amp in amp_rows:
    print(f"A/peak {ratio:.3f}: error amplification {amp:.3f}")
print(f"failing mobility: drop {bad['drop']:.0f} cm^2/Vs, "
      f"Ns {bad['Ns']:.1e} cm^-3, beta {bad['beta']}")
print(f"failing mobility: N*mu turns at {turn:.4e} cm^-3")
print(f"failing mobility: R {1 / G_two:.3f} ohm/sq from A = "
      f"{low_root:.3e} and {high_root:.3e} cm^-3")
print(f"uniform-fraction fit: f {fraction:.4f}; peak active {fraction * peak:.3e} cm^-3")
print(f"rough inputs: eps_r {eps_r:.0f}, mass {mass} m_e, "
      f"bending {bending:.1f} V, T {T:.0f} K")
print(f"depletion depth {dead:.2f} nm; Mott density estimate {mott:.2e} cm^-3")
print(f"Fermi energy at ceiling {fermi_eV(ceiling):.3f} eV; "
      f"kT {const.k * T / q:.4f} eV")
print(f"zero-temperature screening length: ceiling {screening_nm(ceiling):.2f} nm, "
      f"Mott density {screening_nm(mott):.2f} nm")
for name, value in variants.items():
    print(f"{name}: {value:.3e} cm^-3 ({100 * (value / ceiling - 1):+.2f} %)")
print("every check passed")
```

Running it gives:

```
nominal dose 1.000e+15 cm^-2; depth 60 nm; straggle 25 nm
chemical dose inside the solid 9.9180e+14 cm^-2
chemical peak 1.5958e+20 cm^-3; at surface 8.958e+18 cm^-3
mobility: low 60, delta 90, drop 20 cm^2/Vs
mobility: Nr 1.0e+18, Ns 3.0e+20 cm^-3; alpha 0.7, beta 2.0
certificate: low 60.0 >= bound 22.5 cm^2/Vs
given R 160.0 ohm/sq; G 6.2500e-03 S
R at full activation 102.89 ohm/sq
bisection step 1: A 7.9788e+19 cm^-3, R 139.28 ohm/sq
bisection step 2: A 3.9894e+19 cm^-3, R 222.01 ohm/sq
bisection step 3: A 5.9841e+19 cm^-3, R 167.32 ohm/sq
bisection step 4: A 6.9815e+19 cm^-3, R 151.31 ohm/sq
bisection step 5: A 6.4828e+19 cm^-3, R 158.71 ohm/sq
bisection step 6: A 6.2335e+19 cm^-3, R 162.84 ohm/sq
number of halvings 20; final width 1.52e+14 cm^-3
recovered ceiling 6.4029e+19 cm^-3 = 6.4029e+25 m^-3
ceiling from density integral 6.4029e+19 cm^-3
active dose 6.0101e+14 cm^-2; active share 60.6 %
mean mobility 64.91 cm^2/Vs
at ceiling: mobility 63.77, slope of N*mu 59.02 cm^2/Vs
at ceiling: conductivity 654.2 S/cm; plateau width 67.57 nm
A/peak 0.100: error amplification 1.277
A/peak 0.401: error amplification 1.528
A/peak 0.900: error amplification 3.531
A/peak 0.990: error amplification 10.899
failing mobility: drop 60 cm^2/Vs, Ns 6.0e+19 cm^-3, beta 3.0
failing mobility: N*mu turns at 4.8786e+19 cm^-3
failing mobility: R 301.980 ohm/sq from A = 2.938e+19 and 8.368e+19 cm^-3
uniform-fraction fit: f 0.6130; peak active 9.782e+19 cm^-3
rough inputs: eps_r 10, mass 0.28 m_e, bending 1.0 V, T 300 K
depletion depth 8.52 nm; Mott density estimate 2.60e+18 cm^-3
Fermi energy at ceiling 0.208 eV; kT 0.0259 eV
zero-temperature screening length: ceiling 1.10 nm, Mott density 1.87 nm
inactive donors counted in mu(N), shift underestimated: 6.785e+19 cm^-3 (+5.97 %)
10% compensation counted in mu(N), shift underestimated: 7.652e+19 cm^-3 (+19.50 %)
surface layer depleted: 6.614e+19 cm^-3 (+3.30 %)
no conduction where C < Mott density: 6.457e+19 cm^-3 (+0.84 %)
mobility 20% lower: 9.226e+19 cm^-3 (+44.10 %)
mobility 20% higher: 4.893e+19 cm^-3 (-23.58 %)
chemical density 10% lower: 6.708e+19 cm^-3 (+4.77 %)
chemical density 10% higher: 6.172e+19 cm^-3 (-3.61 %)
profile sampled every 5 nm: 6.408e+19 cm^-3 (+0.09 %)
every check passed
```
